# Which gas is in the port? Transmission probability and the Clausing equation

## Task and conventions

A cylindrical pump port of radius $R$ = 50 mm and length $L$ = 100 mm joins a process chamber to a pump volume, so $L/R=2$. The port is a model system with these given dimensions. The gas is N₂ at $T$ = 300 K. We want the transmission probability $W$ and the conductance $C$.

The premises are:

- The flow is steady, and molecules do not collide with each other inside the port.
- The gas in each volume is at rest, with a Maxwell distribution of velocities at temperature $T$. Molecules therefore cross the inlet plane with a cosine distribution of directions, uniformly over its area.
- Every molecule that strikes the wall leaves it again from the same place, with a cosine distribution about the wall normal that does not depend on its earlier motion.

$W$ is the probability that a molecule which has entered at $x=0$ leaves at $x=L$ and not at $x=0$. With number density $n$, molecular mass $m$ and mean speed $\bar v=\sqrt{8k_BT/(\pi m)}$, the rate of entry is $\pi R^2 n\bar v/4$. The conductance is

$$C = W\,\pi R^2\,\frac{\bar v}{4}.$$

The port is symmetric end to end, so $W$ is the same in both directions. For equal temperatures in the two volumes, the throughput is $Q=C(p_1-p_2)$.

## A wrong attempt

**The reasoning in this section is wrong, and so is its answer.**

> A calculation for hydrogen in a port with $L/R=2$ has given $W_{\mathrm{H_2}}$ = 0.514. Nitrogen molecules are heavier and move more slowly, so fewer of them get through. Mean speed varies as $m^{-1/2}$, hence
>
> $$W_{\mathrm{N_2}} = W_{\mathrm{H_2}}\sqrt{\frac{m_{\mathrm{H_2}}}{m_{\mathrm{N_2}}}}.$$
>
> With masses of 2.016 amu and 28.01 amu the root is 0.268, and $W_{\mathrm{N_2}}$ = 0.138. Multiplying by $\pi R^2\bar v/4$ for nitrogen gives $C$ = 0.129 m³/s.

**Wrong answer:** $W$ = 0.138 for N₂.

## The symptom

Apply the conversion rule to a port of zero length. It has no wall, so each molecule that enters also leaves on the far side, and $W=1$ for hydrogen and nitrogen alike. The rule turns $W_{\mathrm{H_2}}=1$ into $W_{\mathrm{N_2}}$ = 0.268. It claims that an opening without walls sends back 73.2 % of the nitrogen molecules.

In the opposite direction the failure is plainer still. Starting from $W_{\mathrm{N_2}}=1$, the rule gives $W_{\mathrm{H_2}}$ = 3.73, a probability above 1.

## The faulty line

The faulty line is $W_{\mathrm{N_2}} = W_{\mathrm{H_2}}\sqrt{m_{\mathrm{H_2}}/m_{\mathrm{N_2}}}$.

$W$ is a ratio: molecules transmitted per molecule entered. At equal density and temperature, nitrogen enters more slowly than hydrogen by the factor $\sqrt{m_{\mathrm{H_2}}/m_{\mathrm{N_2}}}$. If $W$ is the same for both gases, nitrogen is also transmitted more slowly by that factor, and the factor cancels from the ratio. The faulty line keeps it in the numerator and drops it from the denominator. The formula for $C$ then applies the nitrogen speed a second time.

It remains to show that $W$ is indeed the same for both gases. The derivation below does so by finding $W$ from the geometry of the port.

## The mended derivation

### From wall to wall

Take two points on the wall, separated by $z$ along the axis and by the angle $\varphi$ around it. Their distance $\rho$ obeys $\rho^2=z^2+4R^2\sin^2(\varphi/2)$. The line joining them makes the same angle $\theta$ with both wall normals, where $\cos\theta = 2R\sin^2(\varphi/2)/\rho$.

A cosine emitter sends the fraction $\cos\theta\cos\theta'\,dA'/(\pi\rho^2)$ of its molecules to an area $dA'$. Integration around the ring, with $\psi=\varphi/2$, gives the probability per unit length of a flight from $x$ to a ring at distance $z$:

$$K(z)=\frac{1}{2\pi R}\int_0^{\pi}\frac{\sin^4\psi\,d\psi}{\left[(z/2R)^2+\sin^2\psi\right]^2}
=\frac{1}{2R}\left[1-\frac{z(z^2+6R^2)}{(z^2+4R^2)^{3/2}}\right].$$

The molecule's speed does not appear. A slower molecule takes longer over the same straight line, but it arrives at the same point.

### From wall to opening

Let $F(x)$ be the probability that a molecule leaving the wall at distance $x$ from an opening flies straight out through it. If the tube were continued without end, the same molecule would strike the wall beyond the opening. Therefore

$$F(x)=\int_x^\infty K(z)\,dz=\frac{x^2+2R^2}{2R\sqrt{x^2+4R^2}}-\frac{x}{2R},\qquad K=-\frac{dF}{dx}.$$

At the rim $F(0)=1/2$.

### The Clausing equation

Let $w(x)$ be the probability that a molecule leaving the wall at $x$ finally escapes at $x=L$. Either it flies out directly, or it next strikes the wall at some $x'$ and starts afresh there:

$$w(x)=F(L-x)+\int_0^L K(|x-x'|)\,w(x')\,dx'.$$

The total probability of striking the wall next is

$$\int_0^L K(|x-x'|)\,dx' = 1-F(x)-F(L-x).$$

This is below 1 everywhere on $0\le x\le L$, and so is its maximum $q$. The difference of two bounded solutions would have a largest magnitude no greater than $q$ times itself, so it is zero. The solution is unique.

Now put $1-w(L-x)$ in place of $w(x)$. By the integral just given, it satisfies the same equation. Uniqueness then yields

$$w(x)+w(L-x)=1,\qquad \int_0^L w\,dx=\frac L2 .$$

### From inlet to outlet

The expression $\cos\theta\cos\theta'\,dA\,dA'/(\pi\rho^2)$ is symmetric between emitter and receiver. So the inlet area times the probability of a first strike in $dx$ equals the ring area times $F(x)$:

$$\pi R^2\,p(x)\,dx = 2\pi R\,dx\,F(x),\qquad p(x)=\frac{2}{R}F(x).$$

The probability of passing a length $x$ without touching the wall is

$$D(x)=\frac2R\int_x^\infty F(s)\,ds=\frac{4R^2}{\left(x+\sqrt{x^2+4R^2}\right)^2}.$$

Adding direct flights and flights with at least one wall strike,

$$W=D(L)+\frac2R\int_0^L F(x)\,w(x)\,dx .$$

In units of $R$, every ingredient depends on $L/R$ alone. Hence, under the stated premises, $W$ is a function of $L/R$, with neither mass nor temperature in it.

### Short ports

For $L\ll R$, $D(L)=1-L/R$ to first order, and $F=1/2$ to leading order. With $\int_0^L w\,dx=L/2$,

$$W= 1-\frac LR+\frac2R\cdot\frac12\cdot\frac L2 = 1-\frac{L}{2R}$$

to first order in $L/R$. This tends to 1 at zero length for any gas, as the symptom demanded.

### Long ports

Define $u(x)=1-w(x)$ inside the port, $u=1$ for $x<0$ and $u=0$ for $x>L$. Consider

$$\Phi(y)=\frac2R\int_0^\infty F(s)\,[u(y-s)-u(y+s)]\,ds .$$

Differentiation, with $F(0)=1/2$ and $F'=-K$, gives

$$\frac{d\Phi}{dy}=\frac2R\left[u(y)-\int_{-\infty}^{\infty}K(|x-y|)\,u(x)\,dx\right].$$

Inside the port $u(y)=w(L-y)$, and the Clausing equation makes the bracket zero. So $\Phi$ is constant there. At $y=L$ it equals the expression for $W$ above, hence $\Phi=W$ throughout the port.

Next integrate $\Phi$ over all $y$. Since $u$ falls from 1 to 0 in total, the integral of $u(y-s)-u(y+s)$ is $2s$, and

$$\int_{-\infty}^{\infty}\Phi\,dy=\frac4R\int_0^\infty sF(s)\,ds=2\int_0^\infty D(x)\,dx=\frac{8R}{3}.$$

The last step follows from $x=2R\sinh t$, which turns $D$ into $e^{-2t}$ and the integral of $D$ into $R\int_0^\infty(e^{-t}+e^{-3t})\,dt=4R/3$.

The regions $y<0$ and $y>L$ each contribute $\int_0^\infty D(x)[1-u(x)]\,dx$. Subtracting both leaves the part inside the port, $WL$:

$$W=\frac2L\int_0^L D(x)\,[1-w(x)]\,dx .$$

Because $0\le w\le1$, this gives $W\le 8R/(3L)$, so $W\to0$ as $L\to\infty$.

To find the limit of $LW$, fix a length $a$. Since $F$ decreases with $x$, the earlier expression for $W$ gives

$$F(a)\int_0^a w\,dx\le \frac{RW}{2}\to0 .$$

Thus $w$ drops out of the integral over $0\le x\le a$ as $L\to\infty$. The part beyond $a$ is at most $\int_a^\infty D\,dx$, which vanishes when $a$ is then made large. What remains is $LW\to2\int_0^\infty D\,dx$, or

$$W\to\frac{8R}{3L}\qquad (L/R\to\infty).$$

### The port with $L/R=2$

Here the short-port formula gives 0 and the long-port formula gives $4/3$. The first contradicts the positive direct term $D(L)$ = 0.172, and the second exceeds 1. We therefore solve the integral equation numerically.

Divide the wall into $N$ = 60 rings of width $h=L/N$ with centres $x_i$, and take $w$ as constant on each ring. Imposing the equation at the centres gives

$$w_i=F(L-x_i)+\sum_j K_{ij}w_j,$$

with

$$K_{ij}=F\!\left(|x_i-x_j|-\tfrac h2\right)-F\!\left(|x_i-x_j|+\tfrac h2\right)\quad(i\ne j),\qquad K_{ii}=1-2F\!\left(\tfrac h2\right).$$

After solving these linear equations, sum over first strikes:

$$W=D(L)+\sum_j\left[D\!\left(x_j-\tfrac h2\right)-D\!\left(x_j+\tfrac h2\right)\right]w_j .$$

The result is **$W$ = 0.514**, for N₂ and for H₂. The separate formula $W=(2/L)\int_0^L D(1-w)\,dx$, evaluated by the midpoint rule with the same $w_i$, gives 0.514.

The nitrogen speed now enters once, through the rate of entry. At 300 K the mean speed is 476 m/s, and

$$C=W\,\pi R^2\,\frac{\bar v}{4}$$

comes to 0.481 m³/s.

## The size of the error

| Quantity for N₂ | Wrong attempt | Mended result |
|---|---:|---:|
| $W$ | 0.138 | 0.514 |
| $C$ in m³/s | 0.129 | 0.481 |

Both wrong values are too small by the factor $\sqrt{m_{\mathrm{N_2}}/m_{\mathrm{H_2}}}$ = 3.73. That is a shortfall of 73.2 %.

The consequence shows in the pressure drop. For a given throughput of 5 × 10⁻⁴ Pa m³/s, the mended conductance gives $p_1-p_2=Q/C$ = 0.00104 Pa. The wrong one gives 0.00388 Pa. If the permitted drop lies between these two values, the wrong conductance rejects a port that meets it.

## The same slip with temperature

Suppose the gas in both volumes and the port wall are at 450 K instead of 300 K. Scaling $W$ with mean speed would raise it to 0.630. The derivation contains no temperature, so $W$ stays at 0.514.

The conductance does change, because molecules enter faster: $C\propto\bar v\propto\sqrt T$. It becomes 0.589 m³/s. Scaling $W$ as well would make $C$ proportional to $T$ and give 0.721 m³/s, too large by the factor 1.22.

The working rule follows from the two factors in $C$. Put the shape of the port into $W$, put mass and temperature into $\bar v$, and use each once.